\section*{Bounding a compound's free energy from observed ternary coexistences by linear programming}

\section{A bound from an absent compound}

Take the system Ti--Si--N at 1000 K and suppose that the formation free energy of TiSi$_2$ is unknown. Three observations of phases in contact, combined with four rough energies of other compounds, confine it to the range from $-1.425$ to $-1.350$ eV per formula unit. No energy was measured in the three observations. Moreover, the lower end comes from a contact between TiN and Si, in which TiSi$_2$ does not occur at all. How can a compound's absence limit its energy?

The answer is that equilibrium between two phases also says something about every phase that could have formed from them and did not. These statements are linear in the free energies, so a collection of them can be handled by linear programming.

The energies used here are rough rounded values, in eV per formula unit:
\begin{equation}
\begin{aligned}
G_{\rm TiN}&=-2.50, & G_{\rm Si_3N_4}&=-4.30,\\
G_{\rm TiSi}&=-1.35, & G_{\rm Ti_5Si_3}&=-6.00 .
\end{aligned}
\label{data}
\end{equation}
They are relative to solid Ti, solid Si and N$_2$ gas at 1 bar (750 Torr), whose energies are therefore zero. The unknown is $g=G_{\rm TiSi_2}$. The observations are posited for the exercise and are not reported data:
\begin{itemize}
\item E1: TiN coexists with Si.
\item E2: TiSi$_2$, TiSi and TiN coexist.
\item E3: Ti$_5$Si$_3$, TiSi and TiN coexist.
\end{itemize}
All refer to local equilibrium at one temperature and pressure. Each compound has a fixed composition, and bulk energies are used. The list of phases is shortened: the real Ti--Si system also contains Ti$_5$Si$_4$, between TiSi and Ti$_5$Si$_3$, and where that compound is stable E3 cannot be an equilibrium. E3 serves here to show the method; the interval stated above follows from E1 and E2 alone. Ti$_5$Si$_4$ can also affect E2: since Ti$_5$Si$_4=6\,$TiSi$\,-\,$TiSi$_2$, its absence requires $g\ge-8.10-G_{\rm Ti_5Si_4}$. This raises the lower end if $G_{\rm Ti_5Si_4}<-6.675$ eV and makes E2 impossible with these energies if $G_{\rm Ti_5Si_4}<-6.75$ eV. The interval belongs to the shortened list.

\section{The three observations by hand}

In equilibrium each element has one chemical potential throughout the contact. A phase that is present has a free energy equal to the sum of the chemical potentials of its atoms. A phase that is absent must not cost less than its atoms are worth, since otherwise its formation would lower the total free energy.

\subsection*{E1: TiN with Si}

The phases present give two equations for three chemical potentials,
\begin{equation}
\mu_{\rm Si}=0,\qquad \mu_{\rm Ti}+\mu_{\rm N}=-2.50 ,
\end{equation}
so one of them remains free. The absence of Si$_3$N$_4$ requires
\begin{equation}
3\mu_{\rm Si}+4\mu_{\rm N}\le-4.30
\;\Rightarrow\; \mu_{\rm N}\le-1.075
\;\Rightarrow\; \mu_{\rm Ti}=-2.50-\mu_{\rm N}\ge-1.425 .
\end{equation}
The absence of TiSi$_2$ requires $\mu_{\rm Ti}+2\mu_{\rm Si}=\mu_{\rm Ti}\le g$. Together,
\begin{equation}
g\ge-1.425 .
\label{e1}
\end{equation}
This is also sufficient. The other silicides require $\mu_{\rm Ti}\le-1.35$ and $5\mu_{\rm Ti}\le-6.00$, and the choice $\mu_{\rm Ti}=-1.425$ satisfies both, as well as the conditions for Ti and N$_2$.

Were TiSi$_2$ more stable than (\ref{e1}) allows, TiN and Si would react to form it. That is how an absent compound acquires a lower bound.

\subsection*{E2: TiSi$_2$ with TiSi and TiN}

Three phases fix all three potentials as functions of $g$. Subtracting $\mu_{\rm Ti}+\mu_{\rm Si}=-1.35$ from $\mu_{\rm Ti}+2\mu_{\rm Si}=g$ gives
\begin{equation}
\begin{aligned}
\mu_{\rm Si}&=g+1.35,\\
\mu_{\rm Ti}&=-1.35-\mu_{\rm Si}=-2.70-g,\\
\mu_{\rm N}&=-2.50-\mu_{\rm Ti}=0.20+g .
\end{aligned}
\end{equation}
The five absent phases then give
\begin{equation}
\begin{aligned}
\text{Si}:&\quad g+1.35\le0 &&\Rightarrow g\le-1.350,\\
\text{Ti}:&\quad -2.70-g\le0 &&\Rightarrow g\ge-2.700,\\
\text{N}_2:&\quad 2(0.20+g)\le0 &&\Rightarrow g\le-0.200,\\
\text{Si}_3\text{N}_4:&\quad 7g+4.85\le-4.30 &&\Rightarrow g\le-1.307,\\
\text{Ti}_5\text{Si}_3:&\quad -2g-9.45\le-6.00 &&\Rightarrow g\ge-1.725 .
\end{aligned}
\end{equation}
The tightest of these are $-1.725\le g\le-1.350$. Above the upper end TiSi$_2$ would decompose into TiSi and Si. Below the lower end TiSi would decompose into Ti$_5$Si$_3$ and TiSi$_2$.

\subsection*{E3: Ti$_5$Si$_3$ with TiSi and TiN}

The unknown is not present, so the potentials are numbers. Subtracting three times the TiSi equation from the Ti$_5$Si$_3$ equation gives $2\mu_{\rm Ti}=-6.00+4.05$, hence
\begin{equation}
\mu_{\rm Ti}=-0.975,\quad \mu_{\rm Si}=-0.375,\quad \mu_{\rm N}=-1.525 .
\end{equation}
The condition for TiSi$_2$ is $g\ge-0.975-0.750=-1.725$. The elements are allowed because all potentials are negative, and Si$_3$N$_4$ is allowed because $-7.225\le-4.30$.

All three observations must hold for the same $g$:
\begin{equation}
-1.425\le g\le-1.350\ \text{eV},
\label{result}
\end{equation}
or $-137.5$ to $-130.3$ kJ/mol. This interval, 75 meV wide, is conditional on the energies (\ref{data}) being exact.

\section{The general inequalities}

Let $N_p$ be the vector of the three element counts in one formula unit of phase $p$, and $G_p$ its free energy. Observation $k$ reports a set $S_k$ of coexisting phases. It becomes the requirement that a vector $\mu_k$ exists with
\begin{equation}
\begin{aligned}
N_p\cdot\mu_k&=G_p, && p\in S_k,\\
N_q\cdot\mu_k&\le G_q, && q\notin S_k .
\end{aligned}
\label{tangent}
\end{equation}
Geometrically, $\mu_k$ defines a plane that touches the free energies of the observed phases and lies nowhere above the others. Each observation has its own $\mu_k$, because different samples may have different chemical potentials. The energies $G_p$ are shared.

Condition (\ref{tangent}) is equivalent to the statement that no reaction lowers the free energy of the observed mixture. Let the mixture contain one formula unit of each phase in $S$, with total composition $b=\sum_{p\in S}N_p$. Any other assembly with amounts $c_p\ge0$ and the same composition satisfies
\begin{equation}
\sum_p c_pG_p\ \ge\ \sum_p c_p\,N_p\cdot\mu=b\cdot\mu=\sum_{p\in S}G_p ,
\end{equation}
where the inequality uses (\ref{tangent}) and $c_p\ge0$. Hence the observed mixture has the lowest free energy.

Conversely, suppose that it has. Minimizing $\sum_pc_pG_p$ at fixed composition is a linear program. Its dual maximizes $b\cdot\mu$ subject to $N_q\cdot\mu\le G_q$ for all phases, and the duality theorem says that the two optima are equal. There is thus an allowed $\mu$ with
\begin{equation}
\sum_{p\in S}\left(G_p-N_p\cdot\mu\right)=0 .
\end{equation}
No term is negative, so every term vanishes, which is (\ref{tangent}).

For a tie triangle $\mu$ can be eliminated. Write the composition of an absent phase as $N_q=\sum_{p\in S}\lambda_pN_p$, where some $\lambda_p$ may be negative. Then (\ref{tangent}) becomes
\begin{equation}
G_q\ge\sum_{p\in S}\lambda_pG_p .
\end{equation}
If the unknown $u$ belongs to $S$, a positive $\lambda_u$ gives an upper bound on $G_u$ and a negative one gives a lower bound. In E2, Si $=$ TiSi$_2-$TiSi has $\lambda_u=+1$, while Ti$_5$Si$_3=7\,$TiSi$-2\,$TiSi$_2$ has $\lambda_u=-2$. If $u$ is not in $S$, then $G_u$ occurs only on the right of $N_u\cdot\mu\le G_u$, so the observation can give only a lower bound.

\section{Two linear programs and their reactions}

With $K$ observations the variables are $G_u$ and $\mu_1,\dots,\mu_K$. The two programs are
\begin{equation}
G_u^{\min}=\min G_u,\qquad G_u^{\max}=\max G_u,
\end{equation}
both subject to (\ref{tangent}) for all $k$. The allowed set is a polyhedron, and its projection on the $G_u$ axis is a closed interval, which may be empty or unbounded. In the example there are 10 variables and 24 conditions.

The multipliers of the programs show where a bound comes from. Give condition $p$ of observation $k$ a multiplier $y_{kp}$. For a lower bound, let $y_{kq}\le0$ for absent phases and leave the sign free for present ones. Require
\begin{equation}
\sum_p y_{kp}N_p=0\ \text{ for each }k,\qquad \sum_k y_{ku}=-1 .
\label{dual}
\end{equation}
Each product $y_{kp}(N_p\cdot\mu_k-G_p)$ is zero for a present phase and non-negative for an absent one, being a product of two non-positive numbers. Summing over all conditions removes $\mu_k$ by (\ref{dual}). With $c_p=\sum_ky_{kp}$,
\begin{equation}
0\le-\sum_pc_pG_p=G_u-\sum_{p\ne u}c_pG_p
\;\Rightarrow\;
G_u\ge\sum_{p\ne u}c_pG_p .
\label{bound}
\end{equation}
For an upper bound the multipliers of absent phases are non-negative and the inequality is reversed. Duality guarantees that the best such bound equals the optimum when that is finite. Summing the first part of (\ref{dual}) over $k$ gives $\sum_{p\ne u}c_pN_p=N_u$. Each finite bound is therefore the value of $G_u$ at which a balanced reaction that forms the unknown compound has zero free energy.

For the lower end the weights are $+1$ for TiN, $+11/4$ for Si and $-1/4$ for Si$_3$N$_4$. Multiplied by four, the reaction is
\begin{equation}
4\,\text{TiN}+11\,\text{Si}\rightarrow4\,\text{TiSi}_2+\text{Si}_3\text{N}_4 ,
\label{cross}
\end{equation}
and the bound is $-2.50+4.30/4=-1.425$ eV. For the upper end the reaction is TiSi $+$ Si $\rightarrow$ TiSi$_2$, and the bound is $-1.350$ eV. The energy of Ti$_5$Si$_3$ enters neither, so a small error in it is harmless here.

The same ends follow without chemical potentials if one enumerates the balanced reactions that could consume the observed mixtures and varies $g$ until one of them becomes favourable. This was also done for 25 random systems of three elements and six compounds, with one energy hidden. The largest difference between the two methods was $10^{-8}$ eV.

\section{Uncertain energies and missing phases}

A known energy with an uncertainty becomes a variable between two limits. The programs remain linear because the $G_p$ enter (\ref{tangent}) linearly. Take limits of $\pm0.05$ eV for TiN and TiSi, $\pm0.10$ eV for Si$_3$N$_4$ and $\pm0.20$ eV for Ti$_5$Si$_3$. The weights show which way each energy pushes:
\begin{equation}
\begin{aligned}
g^{\min}&=(-2.50-0.05)-\tfrac14(-4.30+0.10)=-1.50\ \text{eV},\\
g^{\max}&=-1.35+0.05=-1.30\ \text{eV}.
\end{aligned}
\end{equation}
The joint programs confirm both values. The interval has grown from 75 to 200 meV, so the thermochemical data limit the result more than the observations do. These are hard limits, not standard deviations. They are chosen for illustration, and published energies of the titanium silicides and of Si$_3$N$_4$ scatter more widely. This matters: E1 needs $G_{\rm TiSi}\ge G_{\rm TiN}-G_{\rm Si_3N_4}/4$, so with the other values of (\ref{data}) unchanged it becomes infeasible if TiSi is more than 75 meV lower or Si$_3$N$_4$ more than 0.3 eV lower. Neither interval should be quoted as a bound on real TiSi$_2$.

A phase missing from the list removes inequalities and can only widen the interval. Without Si$_3$N$_4$, E1 no longer excludes reaction (\ref{cross}), and the lower bound falls to $-1.725$ eV, the value set by E2 and E3. The wider interval is still valid. A wrong energy is more dangerous, because it can exclude the true value. In E1, too low an energy for the absent Si$_3$N$_4$ and too high an energy for the present TiN both raise the lower bound too far.

\section{Inconsistent observations}

Add a report E5 that Ti coexists with Si$_3$N$_4$. Then $\mu_{\rm Ti}=0$ and $3\mu_{\rm Si}+4\mu_{\rm N}=-4.30$. But the absence of TiN requires $\mu_{\rm N}\le-2.50$, and that of Ti$_5$Si$_3$ requires $3\mu_{\rm Si}\le-6.00$, so that
\begin{equation}
3\mu_{\rm Si}+4\mu_{\rm N}\le-16.00 .
\end{equation}
No value of $g$ can repair this: the program is infeasible. The contradiction is the reaction 9\,Ti $+$ Si$_3$N$_4\rightarrow4\,$TiN $+$ Ti$_5$Si$_3$, which would release 11.7 eV.

A subtler case is a report E4 that TiSi$_2$ coexists with Si$_3$N$_4$. Its tie line crosses that of E1 in the composition triangle, and two crossing tie lines cannot both belong to an ordinary phase diagram. Yet the programs do not become infeasible. E1 gives $g\ge-1.425$, E4 gives $g\le-1.425$, and the single value $g=-1.425$ eV survives. There reaction (\ref{cross}) has zero free energy and all four phases may coexist. Such a coincidence is not expected at an arbitrary temperature. With uncertain energies the case is worse, because the coincidence can be arranged for a whole range of $g$ and the conflict is hidden.

The cure is to demand that absent phases be unfavourable by a margin $d>0$ per atom:
\begin{equation}
N_q\cdot\mu_k\le G_q-d\,n_q,\qquad q\notin S_k ,
\label{margin}
\end{equation}
where $n_q$ is the number of atoms in the formula unit. Let $\Delta G$ be the free energy of reaction (\ref{cross}). Each side contains 19 atoms. In E1 the left side is present, and the two sides have the same composition, so
\begin{equation}
\begin{aligned}
4G_{\rm TiN}+11G_{\rm Si}
&=(4N_{\rm TiN}+11N_{\rm Si})\cdot\mu_1\\
&=(4N_{\rm TiSi_2}+N_{\rm Si_3N_4})\cdot\mu_1\\
&\le4g+G_{\rm Si_3N_4}-19d ,
\end{aligned}
\end{equation}
which means $\Delta G\ge19d$. In E4 the right side is present, and the same steps give $-\Delta G\ge19d$. The sum is $0\ge38d$, which is impossible for any positive $d$ and any energies. With $d=1$ meV/atom the pair E1, E4 is indeed infeasible, even with the uncertain data.

The margin also serves as a diagnosis if it is maximized as a variable. For E1 to E3 it shifts the lower bound up by $(3+7/4)d=4.75d$, from the absent TiSi$_2$ and Si$_3$N$_4$, and the upper bound down by $d$, from the absent Si. The ends meet at
\begin{equation}
d=\frac{75\ \text{meV}}{4.75+1}=13\ \text{meV/atom},
\end{equation}
which is the maximum found. For the crossing pair the maximum is zero, and for E5 it is $-11.7/16=-0.73$ eV/atom. A positive value means consistency, zero a degenerate coincidence, and a negative value a contradiction with the energies.

When the known energies and $d$ are fixed, the culprits can be narrowed down. Each observation then allows an interval $[a_k,b_k]$, and the joint interval is their intersection. If all are non-empty but the intersection is empty, the largest $a_i$ exceeds the smallest $b_j$, and observations $i$ and $j$ already exclude each other. Every inconsistency thus lies in a single observation or in a pair. Here the search returns E5 alone and the pair E1, E4. It cannot say which member of the pair is wrong. With uncertain shared energies the allowed sets have more dimensions and the argument fails: three half-planes can overlap in pairs without a common point. Then the joint program must decide.

The procedure is therefore as follows.
\begin{enumerate}
\item List the phases with their compositions and energies or energy limits.
\item Write (\ref{margin}) for each observation, with a small $d$ well above the solver's tolerance, and test feasibility. A true equilibrium also fails this test if an absent phase, such as a polymorph, lies within $d$ per atom of stability; the maximum of $d$ is then small but positive.
\item If the test fails, examine single observations, pairs and then larger subsets.
\item For a consistent set, put $d=0$, minimize and maximize $G_u$, and read the two limiting reactions from the multipliers.
\end{enumerate}

\section{A real TiN barrier on silicon}

The example is set in the regime of a TiN diffusion barrier on silicon with a titanium silicide contact. The first question is whether such a contact is closed to the ambient gas. At the middle of interval (\ref{result}), $g=-1.3875$ eV, E1 allows
\begin{equation}
-2.50-g=-1.1125\le\mu_{\rm N}\le-1.075\ \text{eV}.
\end{equation}
For an ideal gas $p_{\rm N_2}=p_0\,e^{2\mu_{\rm N}/k_BT}$, with $p_0=750$ Torr and $k_BT=0.0862$ eV. The window is about $5\times10^{-9}$ to $1\times10^{-8}$ Torr. Above it silicon forms nitride; below it TiN and Si form TiSi$_2$ and release nitrogen. These pressures hold for the energies (\ref{data}) and this value of $g$. With $g$ held at this value, the energy limits used above can shift the lower end by a factor of about 3 and the upper end by a factor of about 1.8, and for some choices the window closes. If $g$ may also vary within its widened interval, the lower end can fall by a factor of about 24. In nitrogen at 750 Torr the nitridation of silicon has a driving force of 4.3 eV per Si$_3$N$_4$. Observation E1 is therefore usable only for a contact that does not exchange nitrogen with such a gas, for example a well-sealed buried interface.

Real TiN can also lack nitrogen. Let a fraction $x$ of the nitrogen sites be vacant, independently of one another, at a cost $\epsilon$ each. Equilibrium with $\mu_{\rm N}$ minimizes
\begin{equation}
G_{\rm TiN}+x(\epsilon+\mu_{\rm N})+k_BT\left[x\ln x+(1-x)\ln(1-x)\right],
\end{equation}
and the minimum equals $\mu_{\rm Ti}+\mu_{\rm N}$. Setting the derivative to zero gives $\epsilon+\mu_{\rm N}=-k_BT\ln[x/(1-x)]$. Upon insertion the terms in $x\ln x$ cancel, and the minimum is $G_{\rm TiN}+k_BT\ln(1-x)$. For $x=0.10$ at $\mu_{\rm N}=-1.075$ eV, where the lower bound is set, this lowers the effective energy of TiN, and with it the lower bound on $g$, by 9 meV. The fraction $x$ depends on $\mu_{\rm N}$ and so differs between observations. The value used implies $\epsilon=1.26$ eV, which gives $x=0.17$ at the lower end of the pressure window and moves that end to $-1.129$ eV. A constant $\epsilon$ is a model for small $x$ only: extended to $x=1$ it would place nitrogen-free titanium 1.24 eV below real titanium, so it cannot describe the Ti-rich contacts E2 and E3. The upper bound on $g$ does not involve TiN.

Other effects can be sized for one TiSi$_2$ unit of roughly 43 \AA$^3$. An interface energy of 1 J/m$^2$ spread over a 20 nm film amounts to 13 meV. A film stress of 1 GPa with a biaxial modulus of 300 GPa stores 0.9 meV of elastic energy. A mismatch of 100 K between data and observation, at a reaction entropy of one $k_B$, gives 9 meV. With the vacancies the magnitudes add up to 32 meV, a considerable part of the 75 meV interval but less than the effect of the uncertain energies. Impurities such as oxygen would add a fourth element and are not covered by this estimate.

Nor does the estimate include work against pressure when a reaction changes the volume. Reaction (\ref{cross}) shrinks the solids by roughly 13 \AA$^3$ per TiSi$_2$. At a confined contact under a pressure of 1 GPa this work is about 80 meV, as large as the whole interval. The small stress term above therefore applies only where the film can change its volume freely, for example by changing its thickness below a free surface.

Finally, an unreacted contact is evidence of equilibrium only if it could have reacted. For a diffusivity of $10^{-16}$ cm$^2$/s, the length $\sqrt{Dt}$ after one hour is 6 nm. With much slower diffusion, or a barrier to nucleation, the absence of a product says nothing about its free energy, and the corresponding inequality must be left out. The main values of the worked example are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
random systems tested: 25, finite bounds: 48
largest deviation LP - enumeration: 1.0e-08 eV
temperature: 1000 K, kT = 0.08617 eV
G(TiN) = -2.50 +/- 0.05 eV/formula (rough)
G(Si3N4) = -4.30 +/- 0.10 eV/formula (rough)
G(TiSi) = -1.35 +/- 0.05 eV/formula (rough)
G(Ti5Si3) = -6.00 +/- 0.20 eV/formula (rough)
E1 TiN/Si: lower -1.4250, upper none eV
E2 TiSi2/TiSi/TiN: lower -1.7250, upper -1.3500 eV
E3 Ti5Si3/TiSi/TiN: lower -1.7250, upper none eV
E4 TiSi2/Si3N4: lower none, upper -1.4250 eV
E5 Ti/Si3N4: infeasible
E1+E2+E3, LP: lower -1.4250, upper -1.3500 eV per TiSi2
same by enumeration: lower -1.4250, upper -1.3500 eV
same in kJ/mol: -137.5 to -130.3
interval width: 75.0 meV
lower-bound weights: Si +2.750, TiN +1.000, Si3N4 -0.250
upper-bound weights: Si +1.000, TiSi +1.000
with uncertain data: lower -1.5000, upper -1.3000 eV
Si3N4 omitted from list: lower -1.7250, upper -1.3500 eV
margin used in conflict tests: 1.0 meV/atom
E1+E2+E3 with this margin: lower -1.4203, upper -1.3510 eV
E1+E4 without margin: lower -1.4250, upper -1.4250 eV
inconsistent single reports: ['E5']
inconsistent pairs of the rest: ['E1+E4']
largest margin E1+E2+E3: 13.04 meV/atom
largest margin E1+E4: 0.00 meV/atom
largest margin E5: -731.2 meV/atom
E5 decisive products: TiN, Ti5Si3
mid-interval G(TiSi2): -1.3875 eV
TiN/Si contact, mu_N: -1.1125 to -1.0750 eV
TiN/Si contact, p(N2): 4.59e-09 to 1.10e-08 Torr
reference N2 pressure: 750 Torr
Si nitridation at that pressure: -4.30 eV per Si3N4
N vacancies 0.10: lower bound moves -9.1 meV
TiSi2 volume 43 A^3 (rough), film 20 nm
interface energy 1 J/m^2: 13.4 meV
stress 1 GPa, modulus 300 GPa: 0.89 meV
100 K mismatch at 1 k_B per TiSi2: 8.6 meV
sum of these four sizes: 32.0 meV
diffusion length, D=1e-16 cm2/s, 1 h: 6.0 nm
\end{verbatim}
